**Strain shift of a deep level: band average and interband term**

For a bound state with Bloch coefficients c_nk, the strain slope of its energy is the average of the host-band slopes weighted by |c_nk|², provided the defect potential V is fixed between the strained host's Bloch states. If V is fixed on the lattice sites, an interband term must be added. The program asserts both statements by comparing Bloch sums with difference quotients of directly diagonalized supercells in a four-orbital cubic model. It also asserts that the interband term vanishes when strain only scales and shifts the host spectrum, and that the band average approaches the conduction-edge slope as the level becomes shallow. For the deep level at 1.88 eV in a 3.6 eV gap, the output gives a band average of −200.6 meV per percent strain and an interband term of +10.4 meV per percent. The resulting site-fixed slope, −190.2 meV per percent, matches neither the valence edge (−18) nor the conduction edge (−168). Further output sizes the effects of finite cell, strain curvature, a changed defect strength, weaker hopping to the defect cell (with its site energies held fixed) and a Coulomb tail.

## Check in Python

```python
"""Strain shift of a deep level at fixed defect potential.

Result under test, for host h(strain), defect V and bound state psi=sum c_nk|nk>:
  V fixed between the strained host's Bloch states:
      dE/dstrain = sum |c_nk|^2 dE_nk/dstrain               (band average)
  V fixed on lattice sites:
      dE/dstrain = band average + interband term,
      interband term = sum_k sum_(n!=m) conj(c_nk) c_mk <nk|dh/dstrain|mk>.
Model: cubic lattice, one s and three p orbitals per cell, nearest-neighbour
hopping; V = U |s,0><s,0|. Energies in eV; strain is linear and hydrostatic.
Reference for all energies: valence edge of the unstrained host.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

CELL_NM = 0.33
E_S, E_P = 7.2, -0.9               # site energies
T_S, T_P, T_SP = -0.6, 0.15, 0.7   # hopping energies
RATE_S, RATE_P = -24.0, 0.0        # site-energy change per unit strain
U_DEFECT = -6.0
EPS_R = 10.0                       # rough dielectric constant
EXPANSION = 4e-6                   # rough linear expansion per K
N = 6                              # supercell edge in cells
M = N**3
STEP = 1e-4                        # strain step of central differences
PER_PERCENT = 10.0                 # eV per unit strain -> meV per percent


def parameters(strain, affine=False):
    """Host parameters; affine=True scales and shifts the whole spectrum."""
    if affine:
        f, shift = 1 - 2 * strain, -5 * strain
        return E_S*f + shift, E_P*f + shift, T_S*f, T_P*f, T_SP*f
    f = (1 + strain)**-2
    return (E_S + RATE_S*strain, E_P + RATE_P*strain, T_S*f, T_P*f, T_SP*f)


def translation(axis):
    factors = [np.eye(N)] * 3
    factors[axis] = np.roll(np.eye(N), 1, axis=0)
    return np.kron(np.kron(factors[0], factors[1]), factors[2])


SHIFTS = [translation(axis) for axis in range(3)]
EVEN = sum(t + t.T for t in SHIFTS)


def supercell(strain, u=U_DEFECT, affine=False, bond=1.0, tail=None):
    """Real-space Hamiltonian; bond rescales all hopping to the defect cell."""
    es, ep, ts, tp, tsp = parameters(strain, affine)
    h = np.kron(np.diag([ts, tp, tp, tp]), EVEN)
    for j, t in enumerate(SHIFTS):
        block = slice((j + 1)*M, (j + 2)*M)
        h[:M, block] = tsp * (t - t.T)
        h[block, :M] = h[:M, block].T
    home = [0, M, 2*M, 3*M]
    h[home, :] *= bond
    h[:, home] *= bond
    h += np.diag(np.repeat([es, ep, ep, ep], M))
    h[0, 0] += u
    if tail is not None:
        h += np.diag(np.tile(tail, 4))
    return h


def deep_level(h):
    """The single eigenstate well inside the gap."""
    values, vectors = eigh(h, subset_by_value=(0.4, 3.0))
    assert len(values) == 1
    return values[0], vectors[:, 0]


def slope(function, step=STEP):
    return (function(step) - function(-step)) / (2 * step)


k1 = 2 * np.pi * np.fft.fftfreq(N)
K_MESH = np.array(np.meshgrid(k1, k1, k1, indexing="ij")).reshape(3, M)


def bloch_h(strain, affine=False, k=K_MESH):
    es, ep, ts, tp, tsp = parameters(strain, affine)
    h = np.zeros((k.shape[1], 4, 4), complex)
    cosines = 2 * np.cos(k).sum(axis=0)
    h[:, 0, 0] = es + ts * cosines
    for j in range(3):
        h[:, j+1, j+1] = ep + tp * cosines
        h[:, 0, j+1] = -2j * tsp * np.sin(k[j])
        h[:, j+1, 0] = 2j * tsp * np.sin(k[j])
    return h


def analyse(affine=False):
    """Bloch composition, band shifts and interband term of the deep level."""
    energy, psi = deep_level(supercell(0.0, affine=affine))
    orbital_k = np.fft.fftn(psi.reshape(4, N, N, N), axes=(1, 2, 3),
                            norm="ortho").reshape(4, M)
    bands, u = np.linalg.eigh(bloch_h(0.0, affine))
    c = np.einsum("kan,ak->kn", u.conj(), orbital_k)
    shifts = slope(lambda x: np.linalg.eigvalsh(bloch_h(x, affine)))
    dh = slope(lambda x: bloch_h(x, affine))
    dh_band = np.einsum("kan,kab,kbm->knm", u.conj(), dh, u)
    dh_band[:, range(4), range(4)] = 0
    mixing = np.einsum("kn,knm,km->", c.conj(), dh_band, c).real
    return energy, psi, bands, u, abs(c)**2, shifts, mixing


# Real-space and Bloch hosts must have the same spectrum, also under strain.
assert np.allclose(np.linalg.eigvalsh(supercell(0.01, u=0.0)),
                   np.sort(np.linalg.eigvalsh(bloch_h(0.01)).ravel()),
                   atol=1e-9)

level, psi, bands, u_bloch, weights, shifts, mixing = analyse()
average = np.sum(weights * shifts)
assert abs(weights.sum() - 1) < 1e-10
vbm, cbm = bands[0, 2], bands[0, 3]
assert abs(bands[:, :3].max() - vbm) < 1e-10
assert abs(bands[:, 3].min() - cbm) < 1e-10
rate_v, rate_c = shifts[0, 2], shifts[0, 3]

# Site-fixed defect: direct diagonalization at both signs of strain.
site_rate = slope(lambda x: deep_level(supercell(x))[0])
assert abs(site_rate - average - mixing) < 1e-5
assert abs(mixing) > 0.1

# Bloch-fixed defect: only host band energies change.
s_home = u_bloch[:, 0, :].conj().ravel() / np.sqrt(M)
v_bloch = U_DEFECT * np.outer(s_home, s_home.conj())


def bloch_fixed_level(strain):
    energies = np.linalg.eigvalsh(bloch_h(strain)).ravel()
    return deep_level(np.diag(energies) + v_bloch)[0]


bloch_rate = slope(bloch_fixed_level)
assert abs(bloch_rate - average) < 1e-5

# If strain scales and shifts the whole host, the interband term vanishes.
affine_result = analyse(affine=True)
affine_average = np.sum(affine_result[4] * affine_result[5])
affine_rate = slope(lambda x: deep_level(supercell(x, affine=True))[0])
assert abs(affine_result[6]) < 1e-8
assert abs(affine_rate - affine_average) < 1e-5

# The level follows neither edge, for either meaning of a fixed defect.
for rate in (site_rate, bloch_rate):
    assert min(abs(rate - rate_v), abs(rate - rate_c)) > 1.0

# Response to a change of the defect strength.
v_mean = U_DEFECT * psi[0]**2
u_response = slope(lambda x: deep_level(supercell(0, u=U_DEFECT*(1+x)))[0])
assert abs(v_mean - u_response) < 1e-5


# Isolated defect: the s orbital couples to one p combination at each k.
def octant(n):
    q = 2 * np.pi * (np.arange(n // 2) + 0.5) / n
    c, s = np.cos(q), np.sin(q)**2
    return tuple((f[:, None, None] + f[None, :, None]
                  + f[None, None, :]).ravel() for f in (c, s))


def green(energy, strain, mesh):
    es, ep, ts, tp, tsp = parameters(strain)
    a, b = es + 2*ts*mesh[0], ep + 2*tp*mesh[0]
    return np.mean((energy-b)/((energy-a)*(energy-b) - 4*tsp**2*mesh[1]))


def isolated_level(strain, mesh):
    return brentq(lambda e: U_DEFECT*green(e, strain, mesh) - 1,
                  0.1, 3.3, xtol=1e-13)


def two_bands(strain, mesh):
    es, ep, ts, tp, tsp = parameters(strain)
    a, b = es + 2*ts*mesh[0], ep + 2*tp*mesh[0]
    root = np.sqrt((a-b)**2/4 + 4*tsp**2*mesh[1])
    return np.array([(a+b)/2 - root, (a+b)/2 + root]), b


def composition_average(energies, mesh):
    """Band average and valence weight from c_nk ~ <nk|s0>/(E-E_nk)."""
    e, b = two_bands(0, mesh)
    de = slope(lambda x: two_bands(x, mesh)[0])
    s_part = (e - b) / (e - e[::-1])
    result = []
    for energy in energies:
        w = s_part / (energy - e)**2
        w /= w.sum()
        result.append((np.sum(w * de), w[0].sum()))
    return result


fine = octant(64)
level_iso = isolated_level(0, fine)
rate_iso = slope(lambda x: isolated_level(x, fine))
average_iso, valence_iso = composition_average([level_iso], fine)[0]
coarse_level = isolated_level(0, octant(32))
assert abs(coarse_level - level_iso) < 1e-6
assert abs(level_iso - level) < 0.02
assert abs(rate_iso - site_rate) < 0.5
assert abs(average_iso - average) < 0.5

# Near the conduction edge the weight gathers there and tracking returns.
depths = [0.1, 0.01, 0.001]
near_edge = composition_average([cbm - d for d in depths], octant(256))
distance = [abs(r[0] - rate_c) for r in near_edge]
assert distance[0] > distance[1] > distance[2]
assert distance[2] < 0.4 * distance[0]

# Effects outside the fixed-potential, first-order model.
plus = deep_level(supercell(0.01))[0] - level
minus = deep_level(supercell(-0.01))[0] - level
curvature = (plus + minus) / 2
relaxed = deep_level(supercell(0, bond=1.01**-2))[0] - level
cell_index = np.array(np.meshgrid(*[np.fft.fftfreq(N)*N]*3,
                                  indexing="ij")).reshape(3, M)
radius = np.sqrt((cell_index**2).sum(axis=0)) * CELL_NM * 1e-9
tail = np.zeros(M)
tail[1:] = -const.e / (4*np.pi*const.epsilon_0*EPS_R*radius[1:])
tail_level = deep_level(supercell(0, tail=tail))[0]
tail_rate = slope(lambda x: deep_level(supercell(x, tail=tail))[0])
small_k = np.array([[0.01], [0.0], [0.0]])
rise = np.linalg.eigvalsh(bloch_h(0, k=small_k))[0, 3] - cbm
mass = (const.hbar*0.01/(CELL_NM*1e-9))**2/(2*rise*const.e*const.m_e)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Cell edge", CELL_NM, "nm", 2)
print(f"Site energies s, p: {E_S}, {E_P} eV")
print(f"Hopping ss, pp, sp: {T_S}, {T_P}, {T_SP} eV")
print(f"Site-energy rates s, p: {RATE_S*PER_PERCENT:.1f}, "
      f"{RATE_P*PER_PERCENT:.1f} meV/%")
show("Defect strength U", U_DEFECT, "eV", 1)
print(f"Supercell: {N} x {N} x {N} cells, {4*M} orbitals")
show("Host gap", cbm - vbm, "eV")
show("Conduction-edge mass", mass, "electron masses")
show("Deep level above valence edge", level, "eV", 4)
show("s weight on defect site", psi[0]**2, "(fraction)", 4)
show("Conduction-band weight", weights[:, 3].sum(), "(fraction)", 4)
show("Valence-band weight", weights[:, :3].sum(), "(fraction)", 4)
for name, part in (("conduction", slice(3, 4)), ("valence", slice(0, 3))):
    mean = np.sum(weights[:, part]*shifts[:, part])/weights[:, part].sum()
    show(f"Weighted mean {name} shift", mean*PER_PERCENT, "meV/%", 2)
show("Smallest (most negative) band shift", shifts.min()*PER_PERCENT,
     "meV/%", 2)
show("Largest band shift", shifts.max()*PER_PERCENT, "meV/%", 2)
show("Valence-edge shift", rate_v*PER_PERCENT, "meV/%", 2)
show("Conduction-edge shift", rate_c*PER_PERCENT, "meV/%", 2)
show("Band average for deep level", average*PER_PERCENT, "meV/%", 3)
show("Direct slope, Bloch-fixed V", bloch_rate*PER_PERCENT, "meV/%", 3)
show("Interband term", mixing*PER_PERCENT, "meV/%", 3)
show("Band average + interband", (average+mixing)*PER_PERCENT, "meV/%", 3)
show("Direct slope, site-fixed V", site_rate*PER_PERCENT, "meV/%", 3)
show("Site-fixed slope minus valence edge",
     (site_rate-rate_v)*PER_PERCENT, "meV/%", 2)
show("Site-fixed slope minus conduction edge",
     (site_rate-rate_c)*PER_PERCENT, "meV/%", 2)
show("Affine strain: band average", affine_average*PER_PERCENT, "meV/%", 3)
show("Affine strain: direct slope", affine_rate*PER_PERCENT, "meV/%", 3)
show("Isolated deep level, 64^3 mesh", level_iso, "eV", 4)
show("Isolated minus supercell level", (level_iso-level)*1000, "meV", 3)
show("Level change, 32^3 to 64^3 mesh",
     (level_iso-coarse_level)*1000, "meV", 6)
show("Isolated site-fixed slope", rate_iso*PER_PERCENT, "meV/%", 3)
show("Isolated band average", average_iso*PER_PERCENT, "meV/%", 3)
for depth, (rate, valence) in zip(depths, near_edge):
    print(f"Depth {depth*1000:.0f} meV below conduction edge: band average "
          f"{rate*PER_PERCENT:.2f} meV/%, valence weight {valence:.5f}")
show("Direct site-fixed shift at +1% strain", plus*1000, "meV", 2)
show("Quadratic part at 1% strain", curvature*1000, "meV", 3)
show("Shift if U grows 1% in magnitude", v_mean*10, "meV", 2)
show("Shift from hopping alone, defect bonds +1%", relaxed*1000, "meV", 2)
show("Rough dielectric constant for tail", EPS_R, "(ratio)", 1)
show("Level change from Coulomb tail", (tail_level-level)*1000, "meV", 1)
show("Site-fixed slope with Coulomb tail", tail_rate*PER_PERCENT, "meV/%", 2)
show("Slope error scale, 5% omitted-band weight",
     0.05*(shifts.max()-shifts.min())*PER_PERCENT, "meV/%", 2)
show("Rough expansion coefficient", EXPANSION*1e6, "1e-6/K", 1)
show("Shift from expansion over 300 K", site_rate*EXPANSION*300*1000,
     "meV", 2)
print("PASS")
```

Printed output:

```
Cell edge: 0.33 nm
Site energies s, p: 7.2, -0.9 eV
Hopping ss, pp, sp: -0.6, 0.15, 0.7 eV
Site-energy rates s, p: -240.0, 0.0 meV/%
Defect strength U: -6.0 eV
Supercell: 6 x 6 x 6 cells, 864 orbitals
Host gap: 3.600 eV
Conduction-edge mass: 0.306 electron masses
Deep level above valence edge: 1.8767 eV
s weight on defect site: 0.6551 (fraction)
Conduction-band weight: 0.8889 (fraction)
Valence-band weight: 0.1111 (fraction)
Weighted mean conduction shift: -225.69 meV/%
Weighted mean valence shift: 0.26 meV/%
Smallest (most negative) band shift: -312.00 meV/%
Largest band shift: 18.00 meV/%
Valence-edge shift: -18.00 meV/%
Conduction-edge shift: -168.00 meV/%
Band average for deep level: -200.587 meV/%
Direct slope, Bloch-fixed V: -200.587 meV/%
Interband term: 10.356 meV/%
Band average + interband: -190.232 meV/%
Direct slope, site-fixed V: -190.232 meV/%
Site-fixed slope minus valence edge: -172.23 meV/%
Site-fixed slope minus conduction edge: -22.23 meV/%
Affine strain: band average: -166.147 meV/%
Affine strain: direct slope: -166.147 meV/%
Isolated deep level, 64^3 mesh: 1.8841 eV
Isolated minus supercell level: 7.317 meV
Level change, 32^3 to 64^3 mesh: -0.000000 meV
Isolated site-fixed slope: -190.246 meV/%
Isolated band average: -200.775 meV/%
Depth 100 meV below conduction edge: band average -196.57 meV/%, valence weight 0.01238
Depth 10 meV below conduction edge: band average -180.84 meV/%, valence weight 0.00486
Depth 1 meV below conduction edge: band average -172.70 meV/%, valence weight 0.00174
Direct site-fixed shift at +1% strain: -188.03 meV
Quadratic part at 1% strain: 2.092 meV
Shift if U grows 1% in magnitude: -39.31 meV
Shift from hopping alone, defect bonds +1%: -17.51 meV
Rough dielectric constant for tail: 10.0 (ratio)
Level change from Coulomb tail: -134.0 meV
Site-fixed slope with Coulomb tail: -196.36 meV/%
Slope error scale, 5% omitted-band weight: 16.50 meV/%
Rough expansion coefficient: 4.0 1e-6/K
Shift from expansion over 300 K: -22.83 meV
PASS
```
